# The second-energy local orbital in APW+lo and its surface term: a program that tests the result

```python
"""Second-energy local orbital of APW+lo, tested in a spherical model cell.

Result under test: g = a*u1 + c*u2 inside the sphere (zero outside), g(R) = 0,
  H[g,g]  = a^2 E1 + c^2 E2 + a c (E1+E2) S,          S = <u1|u2>
  H[u1,g] = a E1 + c E2 S + R^2 u1(R) g'(R)/2 = E1 (a + c S)
where H[.,.] is the energy form with kinetic part (1/2) grad.grad.
u1, u2: normalized radial solutions at energies E1, E2; R: sphere radius.
Hartree atomic units inside the program; eV and angstrom in the output.
Model: V = -Z(1/r - 1/R) for r < R, V = 0 for R < r < Rc, zero slope at Rc.
"""
import numpy as np
from numpy.polynomial.polynomial import polyval, polyder
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
Z, ell = 5.0, 1
R_ang, Rc_ang = 1.2, 1.6
E1_ev, E2_ev = 10.0, -25.0
n_apw = 6
R, Rc = R_ang / BOHR, Rc_ang / BOHR
E1, E2 = E1_ev / HARTREE, E2_ev / HARTREE
L2 = ell * (ell + 1)

x_gauss, w_gauss = np.polynomial.legendre.leggauss(80)
r_in, w_in = 0.5 * R * (x_gauss + 1), 0.5 * R * w_gauss
r_out = R + 0.5 * (Rc - R) * (x_gauss + 1)
w_out = 0.5 * (Rc - R) * w_gauss
r2V = -Z * (r_in - r_in**2 / R)


def value(p):
    return polyval(R, p)


def slope(p):
    return polyval(R, polyder(p))


def overlap(p, q):
    return np.sum(w_in * r_in**2 * polyval(r_in, p) * polyval(r_in, q))


def energy_form(p, q):
    """Gradient form of the Hamiltonian in the sphere."""
    fp, fq = polyval(r_in, p), polyval(r_in, q)
    dp, dq = polyval(r_in, polyder(p)), polyval(r_in, polyder(q))
    return np.sum(w_in * (0.5 * r_in**2 * dp * dq
                          + (0.5 * L2 + r2V) * fp * fq))


def one_sided(p, q):
    """Integral of p times (h q), using the second derivative of q."""
    fp, fq = polyval(r_in, p), polyval(r_in, q)
    dq, ddq = polyval(r_in, polyder(q)), polyval(r_in, polyder(q, 2))
    hq = -0.5 * (r_in**2 * ddq + 2 * r_in * dq) + (0.5 * L2 + r2V) * fq
    return np.sum(w_in * fp * hq)


def radial_solution(energy, terms=80):
    """Power series of the normalized solution and its energy derivative."""
    eps = energy - Z / R
    p, d = np.zeros(terms + ell), np.zeros(terms + ell)
    p[ell] = 1.0
    for k in range(1, terms):
        j = k + ell
        sp, sd = -2 * Z * p[j - 1], -2 * Z * d[j - 1]
        if k > 1:
            sp -= 2 * eps * p[j - 2]
            sd -= 2 * eps * d[j - 2] + 2 * p[j - 2]
        denominator = k * (k + 2 * ell + 1)
        p[j], d[j] = sp / denominator, sd / denominator
    norm = np.sqrt(overlap(p, p))
    u, ud = p / norm, d / norm
    return u, ud - overlap(u, ud) * u


def second_energy_orbital(ua, ub):
    s = overlap(ua, ub)
    va, vb = value(ua), value(ub)
    norm = np.sqrt(va**2 + vb**2 - 2 * va * vb * s)
    a_, c_ = vb / norm, -va / norm
    return a_, c_, norm, a_ * ua + c_ * ub


def find_roots(function, grid):
    y = [function(x) for x in grid]
    return [brentq(function, grid[i], grid[i + 1], xtol=1e-12)
            for i in range(len(grid) - 1) if y[i] * y[i + 1] < 0]


# Construction
u1, udot = radial_solution(E1)
u2, _ = radial_solution(E2)
S = overlap(u1, u2)
a, c, N, g = second_energy_orbital(u1, u2)
assert abs(value(g)) < 1e-9
assert abs(overlap(g, g) - 1) < 1e-9
assert abs(slope(g)) > 1e-3

# Wronskian identity and slope of the orbital
S_wronskian = R**2 * (value(u2) * slope(u1)
                      - value(u1) * slope(u2)) / (2 * (E2 - E1))
assert abs(S - S_wronskian) < 1e-8
assert abs(slope(g) - 2 * (E2 - E1) * S / (R**2 * N)) < 1e-8

# Diagonal element and APW element
H_gg = a**2 * E1 + c**2 * E2 + a * c * (E1 + E2) * S
assert abs(H_gg - energy_form(g, g)) < 1e-8
assert abs(H_gg - one_sided(g, g)) < 1e-8
surface = 0.5 * R**2 * value(u1) * slope(g)
bulk = a * E1 + c * E2 * S
H_1g = E1 * (a + c * S)
assert abs(bulk - one_sided(u1, g)) < 1e-8
assert abs(bulk + surface - energy_form(u1, g)) < 1e-8
assert abs(H_1g - energy_form(u1, g)) < 1e-8
assert abs(H_1g - one_sided(g, u1)) < 1e-8
assert abs(surface + c * (E2 - E1) * S) < 1e-8
H_11 = E1 + 0.5 * R**2 * value(u1) * slope(u1)
assert abs(H_11 - energy_form(u1, u1)) < 1e-8

# Energy derivative against a finite difference
step = 1e-3
u_plus, u_minus = radial_solution(E1 + step)[0], radial_solution(E1 - step)[0]
difference = (u_plus - u_minus) / (2 * step) - udot
assert np.sqrt(overlap(difference, difference)) < 1e-4

# Ordinary lo and its elements
ratio = -value(udot) / value(u1)
beta = 1 / np.sqrt(ratio**2 + overlap(udot, udot))
alpha = beta * ratio
lo = alpha * u1 + beta * udot
D = (S + 0.5 * R**2 * (value(u2) * slope(udot)
                       - value(udot) * slope(u2))) / (E2 - E1)
assert abs(D - overlap(u2, udot)) < 1e-8
S_lg = alpha * (a + c * S) + beta * c * D
H_lg = E1 * S_lg + beta * (a + c * S)
H_ll = E1 + alpha * beta
assert abs(S_lg - overlap(lo, g)) < 1e-8
assert abs(H_lg - energy_form(lo, g)) < 1e-8
assert abs(H_ll - energy_form(lo, lo)) < 1e-8

# Limit of equal energies: the orbital becomes the ordinary lo
g_near = second_energy_orbital(u1, u_plus)[3]
limit_overlap = abs(overlap(g_near, lo))
assert abs(limit_overlap - 1) < 1e-4

# Equal logarithmic derivatives: no overlap and no kink
flat = find_roots(lambda e: slope(radial_solution(e)[0]),
                  np.linspace(-60, 60, 49) / HARTREE)
assert len(flat) >= 2
ua, ub = radial_solution(flat[0])[0], radial_solution(flat[1])[0]
assert abs(overlap(ua, ub)) < 1e-7
assert abs(slope(second_energy_orbital(ua, ub)[3])) < 1e-7


# Reference levels by direct integration of P = r*u through the whole cell
def slope_at_cell(energy):
    def inside(r, y):
        v = -Z * (1 / r - 1 / R)
        return [y[1], (L2 / r**2 + 2 * (v - energy)) * y[0]]

    def outside(r, y):
        return [y[1], (L2 / r**2 - 2 * energy) * y[0]]
    r0 = 1e-3
    q = Z / (ell + 1)
    start = [r0**(ell + 1) * (1 - q * r0),
             (ell + 1) * r0**ell - (ell + 2) * q * r0**(ell + 1)]
    options = dict(method="DOP853", rtol=1e-10, atol=1e-14)
    y = solve_ivp(inside, (r0, R), start, **options).y[:, -1]
    y = solve_ivp(outside, (R, Rc), y, **options).y[:, -1]
    return y[1] / Rc - y[0] / Rc**2


levels = find_roots(slope_at_cell, np.linspace(-40, 40, 33) / HARTREE)
assert len(levels) >= 2
reference = np.array(levels[:2])

# APW+lo calculation of the same cell
k_wave = np.array(find_roots(
    lambda x: spherical_jn(ell, x, derivative=True),
    np.linspace(0.5, 30, 119))[:n_apw]) / Rc
envelope = np.array([spherical_jn(ell, k * r_out) for k in k_wave])
d_envelope = np.array([k * spherical_jn(ell, k * r_out, derivative=True)
                       for k in k_wave])
A = spherical_jn(ell, k_wave * R) / value(u1)


def cell_levels(with_second=True, keep_surface=True):
    n = n_apw
    H, O = np.zeros((n + 2, n + 2)), np.zeros((n + 2, n + 2))
    O[:n, :n] = np.outer(A, A) + (envelope * w_out * r_out**2) @ envelope.T
    H[:n, :n] = (np.outer(A, A) * H_11
                 + 0.5 * (d_envelope * w_out * r_out**2) @ d_envelope.T
                 + 0.5 * L2 * (envelope * w_out) @ envelope.T)
    O[:n, n] = O[n, :n] = A * alpha
    H[:n, n] = H[n, :n] = A * E1 * alpha
    O[n, n], H[n, n] = 1.0, H_ll
    O[:n, n + 1] = O[n + 1, :n] = A * (a + c * S)
    mixed = bulk + (surface if keep_surface else 0.0)
    H[:n, n + 1] = H[n + 1, :n] = A * mixed
    O[n, n + 1] = O[n + 1, n] = S_lg
    H[n, n + 1] = H[n + 1, n] = H_lg
    O[n + 1, n + 1], H[n + 1, n + 1] = 1.0, H_gg
    size = n + 2 if with_second else n + 1
    return eigh(H[:size, :size], O[:size, :size], eigvals_only=True)[:2]


full = cell_levels()
without_orbital = cell_levels(with_second=False)
without_surface = cell_levels(keep_surface=False)
error_ev = (full - reference) * HARTREE
assert np.all(error_ev > -1e-4) and np.all(error_ev < 0.05)
assert (without_orbital[0] - full[0]) * HARTREE > 0.1
assert np.max(np.abs(without_surface - full)) * HARTREE > 0.05


def show(label, number, unit="", digits=5):
    print(f"{label}: {number:.{digits}f} {unit}".rstrip())


show("Charge parameter Z", Z, "", 1)
print("Angular momentum l:", ell)
show("Sphere radius R", R_ang, "angstrom", 2)
show("Cell radius Rc", Rc_ang, "angstrom", 2)
show("Valence energy E1", E1_ev, "eV", 2)
show("Semicore energy E2", E2_ev, "eV", 2)
show("hbar^2/(2m)", 0.5 * HARTREE * BOHR**2, "eV angstrom^2")
show("u1(R)", value(u1) / BOHR**1.5, "angstrom^-3/2")
show("u2(R)", value(u2) / BOHR**1.5, "angstrom^-3/2")
show("u1'(R)", slope(u1) / BOHR**2.5, "angstrom^-5/2")
show("u2'(R)", slope(u2) / BOHR**2.5, "angstrom^-5/2")
show("Overlap S = <u1|u2>", S, "", 6)
show("Normalization N", N / BOHR**1.5, "angstrom^-3/2")
show("Coefficient a", a, "", 6)
show("Coefficient c", c, "", 6)
show("Orbital slope g'(R)", slope(g) / BOHR**2.5, "angstrom^-5/2")
show("H[g,g]", H_gg * HARTREE, "eV")
show("H[g,g] converted", H_gg, "hartree", 6)
show("Overlap <u1|g>", a + c * S, "", 6)
show("<u1|h g> without surface term", bulk * HARTREE, "eV")
show("Surface term", surface * HARTREE, "eV")
show("H[u1,g] = sum of the two", (bulk + surface) * HARTREE, "eV")
show("H[u1,g] by gradient quadrature", energy_form(u1, g) * HARTREE, "eV")
show("Ordinary lo coefficient alpha", alpha, "", 6)
show("Ordinary lo coefficient beta", beta * HARTREE, "eV")
show("Overlap <lo|g>", S_lg, "", 6)
show("H[lo,g]", H_lg * HARTREE, "eV")
show("E2-E1 in limit test", step * HARTREE, "eV")
print(f"1 - |<g|lo>| in limit test: {abs(1 - limit_overlap):.1e}")
show("Equal-slope test, lower energy", flat[0] * HARTREE, "eV", 3)
show("Equal-slope test, upper energy", flat[1] * HARTREE, "eV", 3)
print("Number of APWs:", n_apw)
for i, name in enumerate(("Semicore", "Valence")):
    show(name + " level, direct integration", reference[i] * HARTREE, "eV")
    show(name + " level, APW+lo with g", full[i] * HARTREE, "eV")
    print(f"{name} level error: {error_ev[i] * 1000:.4f} meV")
    show(name + " level, surface term dropped",
         without_surface[i] * HARTREE, "eV")
show("Lowest level without g", without_orbital[0] * HARTREE, "eV")
show("Second eigenvalue without g (not a level of the cell)", without_orbital[1] * HARTREE, "eV")
print("PASS")
```

It prints:

```
Charge parameter Z: 5.0
Angular momentum l: 1
Sphere radius R: 1.20 angstrom
Cell radius Rc: 1.60 angstrom
Valence energy E1: 10.00 eV
Semicore energy E2: -25.00 eV
hbar^2/(2m): 3.80998 eV angstrom^2
u1(R): -1.49658 angstrom^-3/2
u2(R): 0.22865 angstrom^-3/2
u1'(R): -0.84511 angstrom^-5/2
u2'(R): -0.91862 angstrom^-5/2
Overlap S = <u1|u2>: 0.245792
Normalization N: 1.56851 angstrom^-3/2
Coefficient a: 0.145774
Coefficient c: 0.954136
Orbital slope g'(R): -0.99968 angstrom^-5/2
H[g,g]: -23.05970 eV
H[g,g] converted: -0.847429 hartree
Overlap <u1|g>: 0.380293
<u1|h g> without surface term: -4.40522 eV
Surface term: 8.20815 eV
H[u1,g] = sum of the two: 3.80293 eV
H[u1,g] by gradient quadrature: 3.80293 eV
Ordinary lo coefficient alpha: 0.381654
Ordinary lo coefficient beta: 60.90288 eV
Overlap <lo|g>: -0.606106
H[lo,g]: 17.09989 eV
E2-E1 in limit test: 0.02721 eV
1 - |<g|lo>| in limit test: 1.9e-07
Equal-slope test, lower energy: -28.101 eV
Equal-slope test, upper energy: 16.589 eV
Number of APWs: 6
Semicore level, direct integration: -25.42969 eV
Semicore level, APW+lo with g: -25.42959 eV
Semicore level error: 0.1010 meV
Semicore level, surface term dropped: -23.41908 eV
Valence level, direct integration: 8.28862 eV
Valence level, APW+lo with g: 8.28862 eV
Valence level error: 0.0004 meV
Valence level, surface term dropped: 8.69663 eV
Lowest level without g: 8.28858 eV
Second eigenvalue without g (not a level of the cell): 33.76934 eV
PASS
```
